\section{Via chain with open vias: response of the conducting runs}

\subsection{Model and conventions}

A via chain is a string of vias joined in series by metal segments. Premises:
\begin{itemize}
\item Each via conducts with probability $p$ and is open with probability $q=1-p$, independently of the others.
\item The metal segments are intact.
\item Neighbouring vias lie a distance $a$ apart along the current path.
\item Connection is counted, not resistance.
\end{itemize}
This is site percolation on the linear chain. A cluster is a run of $s$ neighbouring conducting vias with an open via at each end. The chain is infinitely long unless a length is stated.

\subsection{The result}

\textbf{Run numbers.} A run of $s$ vias needs $s$ conducting vias and two open ones. The number of such runs per site is
\begin{equation}
n_s=(1-p)^2p^s=q^2p^s,\qquad \sum_{s\ge1}s\,n_s=p .
\end{equation}
The sum says that each conducting via lies in one run.

\textbf{Connectedness.} Let $g(r)$ be the probability that the via $r$ steps to one side belongs to the same run, given that the starting via conducts. All $r$ further vias must conduct:
\begin{equation}
g(r)=p^r=e^{-ra/\xi},\qquad \xi=-\frac{a}{\ln p}.
\end{equation}

\textbf{Mean size.} Let $S$ be the mean size of the run that contains a given conducting via. The via counts itself and looks both ways:
\begin{equation}
S=\frac{\sum_s s^2n_s}{\sum_s s\,n_s}=1+2\sum_{r\ge1}p^r=\frac{1+p}{1-p},
\qquad S+1=\frac2q .
\end{equation}
The mean over runs, each run counted once, is a different quantity. There are $\sum_s n_s=pq$ runs per site, so this mean is $p/(pq)=1/q$. Long runs hold more vias and weigh more in $S$.

\textbf{Threshold.} A line of $N$ vias conducts from end to end with probability
\begin{equation}
P_N=p^N=e^{-Na/\xi}.
\end{equation}
For $p<1$ this tends to zero as $N\to\infty$; for $p=1$ it equals one. Hence $p_c=1$.

\textbf{Exponents.} Let $q=p_c-p\to0^+$. Then $S\to2q^{-1}$ and $\xi\to a\,q^{-1}$, so $\gamma=\nu=1$. At fixed $z=qs$,
\begin{equation}
s^2n_s=z^2(1-q)^{z/q}\;\to\;z^2e^{-z}.
\end{equation}
Comparison with the scaling form $n_s=s^{-\tau}f(q^{1/\sigma}s)$ gives $\tau=2$, $\sigma=1$.

\subsection{Question}

A model chain has the assumed values $q=0.02$ and $a=100$ nm. Lines cut from it have an assumed $N=50$ vias. The starting values are
\begin{equation}
S=99.0,\qquad \xi/a=49.5,\qquad P_N=0.364.
\end{equation}
One condition is changed at a time:
\begin{enumerate}
\item The open probability $q$ is halved.
\item The spacing $a$ is halved at fixed $q$ and fixed line length.
\item Each via is replaced by two parallel vias that fail independently.
\item As in 3, but part of the failures strike both vias together.
\item The fraction of open vias stays at $q$, but open vias tend to be neighbours.
\item The mean open probability stays at $q$, but weak and perfect vias alternate.
\item The mean run size is taken within lines of $N$ vias instead of the infinite chain.
\end{enumerate}
In which direction do $S$, $\xi$ and $P_N$ move, and how far?

\subsection{Change 1: half the open probability}

\textbf{Reasoning.} Fewer open vias mean longer runs, so all three quantities rise. Since $S+1=2/q$, halving $q$ doubles $S+1$. The length $\xi$ slightly more than doubles: $(1-q/2)^2>1-q$, hence $2|\ln(1-q/2)|<|\ln(1-q)|$.

\textbf{Calculation.}
\begin{equation}
S'=2S+1=199,\qquad \xi'/a=99.5,\qquad P_N'=0.605.
\end{equation}

\textbf{Runs of a given size.} The number $n_s$ does not move the same way for all $s$. From
\begin{equation}
\frac{\partial\ln n_s}{\partial q}=\frac2q-\frac{s}{1-q}
\end{equation}
the sign changes at $s^*=2p/q=S-1=98.0$. A small decrease of $q$ makes runs shorter than $s^*$ rarer and longer ones more frequent. For the full halving,
\begin{equation}
\frac{n_s'}{n_s}=\frac14\left(\frac{1-q/2}{1-q}\right)^{s},
\end{equation}
which passes through one at $s=\ln4/\ln[(1-q/2)/(1-q)]=137$. The factor $1/4$ comes from the two open ends, the growing factor from the conducting interior.

\subsection{Change 2: half the spacing}

\textbf{Reasoning.} $S$ counts vias and contains no length, so it stays. $\xi$ is proportional to $a$ and halves. The line length $Na=5000$ nm is fixed, so the line now holds $2N$ vias. Each added via is a further chance of an open, and $P$ falls.

\textbf{Calculation.} $\xi$ goes from $4950$ nm to $2470$ nm, and
\begin{equation}
P_{2N}=p^{2N}=P_N^2=0.133.
\end{equation}
The ratio $\xi/a$ is unchanged. The loss comes from the number of vias, not from a change of the single via.

\subsection{Change 3: two independent vias per site}

\textbf{Reasoning.} A site is now open when both of its vias are open. Its open probability is $q_2=q^2$, with $q$ the value for a single via. All three quantities rise. The gain in $S+1$ is a factor $1/q$, so it is larger the better the single vias already are.

\textbf{Calculation.} The sites are still independent, so the chain result holds with $q_2$ in place of $q$:
\begin{equation}
S+1=\frac{2}{q^2},\qquad S=4999,\qquad \xi/a=2499,\qquad P_N=0.980.
\end{equation}
$S+1$ has grown by the factor $50.0$, against 2 in change 1.

\textbf{Threshold.} $q_2=0$ requires $q=0$, so the threshold does not move. In the site variable $q_2$ the exponent is still $\gamma=1$. In the single-via variable $S\to2q^{-2}$: the power is doubled because $q_2$ is quadratic in $q$.

\subsection{Change 4: pairs with a shared cause of failure}

\textbf{Model.} With probability $c$ a shared cause opens both vias of a site. Otherwise each opens independently with probability $q_i$. The single-via value $q$ is held fixed:
\begin{equation}
q=c+(1-c)q_i .
\end{equation}
The assumed value is $c=0.002$.

\textbf{Reasoning.} The second via gives no help against the shared cause. The gain must lie between that of change 3 ($c=0$) and none ($c=q$).

\textbf{Calculation.} The site is open with probability
\begin{equation}
q_2=c+(1-c)q_i^2=c+\frac{(q-c)^2}{1-c},\qquad
\frac{\partial q_2}{\partial c}=(1-q_i)^2>0 .
\end{equation}
So $q_2$ rises steadily from $q^2$ to $q$ as $c$ goes from 0 to $q$. At the assumed $c$,
\begin{equation}
S=859,\qquad \xi/a=430,\qquad P_N=0.890.
\end{equation}
The shared cause makes up the fraction $c/q=0.100$ of single-via failures. It lowers the gain in $S+1$ from $50.0$ to $8.60$. Since $q_2\ge c$, the bound $S+1\le2/c$ holds however small $q_i$ is made.

\subsection{Change 5: open vias side by side}

\textbf{Model.} The sites form a stationary two-state Markov chain. An open via is followed by another open via with probability $w$; the assumed value is $w=0.5$. A conducting via is followed by a conducting one with probability $u$. The fraction of open vias is still $q$.

\textbf{Reasoning.} The same number of open vias now stands in fewer groups. A group of open vias interrupts the chain once, whatever its length. There are fewer interruptions, so the runs are longer and all three quantities rise.

\textbf{Calculation.} Steps from conducting to open and from open to conducting are equally frequent in the stationary state:
\begin{equation}
p(1-u)=q(1-w)\quad\Rightarrow\quad u=1-\frac{q(1-w)}{p}.
\end{equation}
A stationary two-state chain is reversible, so $g(r)=u^r$ in both directions. Therefore
\begin{equation}
S+1=\frac{2}{1-u}=\frac{2p}{q(1-w)},\qquad \xi=-\frac{a}{\ln u},\qquad P_N=p\,u^{N-1}.
\end{equation}
For $w=q$ the independent chain returns. Relative to it, $S+1$ changes by $p/(1-w)$, which exceeds one for $w>q$. Numbers:
\begin{equation}
S=195,\qquad \xi/a=97.5,\qquad P_N=0.593.
\end{equation}
Per 100 sites there are $1.00$ groups of open vias, against $1.96$ in the independent chain. The open fraction alone therefore does not fix $S$; the arrangement enters too.

\subsection{Change 6: weak and perfect vias alternate}

\textbf{Model.} Sites A and B alternate and are independent, with $p_A=p+d$ and $p_B=p-d$. The mean open probability is $q$ for every $d$. The case taken is $d=q$: A is perfect and B is open with probability $2q$.

\textbf{Reasoning.} Two neighbouring vias conduct together with probability
\begin{equation}
\Pi=p_Ap_B=p^2-d^2<p^2 .
\end{equation}
All three quantities fall. The change is of second order in $d$, so it is expected to be small.

\textbf{Calculation.} From a conducting A via, one side contributes
\begin{equation}
\sum_{k\ge1}\Pi^k+p_B\sum_{k\ge0}\Pi^k=\frac{\Pi+p_B}{1-\Pi};
\end{equation}
from a B via, $p_A$ replaces $p_B$. Conducting vias are of type A and B in the ratio $p_A:p_B$, and $p_A+p_B=2p$. The weighted mean is
\begin{equation}
S=1+\frac{2\Pi}{1-\Pi}\left(1+\frac1p\right),
\end{equation}
which gives $(1+p)/(1-p)$ for $d=0$ and increases with $\Pi$. Over whole periods $g(2k)=\Pi^k$, so $\xi=-2a/\ln\Pi$. For even $N$, $P_N=\Pi^{N/2}$. Numbers:
\begin{equation}
S=98.0,\qquad \xi/a=49.0,\qquad P_N=0.360.
\end{equation}
$S$ falls by $1.03$ per cent. Changes 5 and 6 keep the same mean open fraction, yet they act in opposite directions.

\subsection{Change 7: runs within a finite line}

\textbf{Reasoning.} The ends of a line cut off runs that would have continued. $S$ falls and cannot exceed $N$. The vias themselves are as before, so $\xi$ and $P_N$ stay.

\textbf{Calculation.} Average over the $N$ positions of the starting via, given that it conducts. There are $N-r$ pairs of sites at distance $r$, and each pair counts from both of its members:
\begin{equation}
S_N=1+\frac2N\sum_{r=1}^{N-1}(N-r)p^r
=\frac{1+p}{1-p}-\frac{2p(1-p^N)}{N(1-p)^2}.
\end{equation}
This gives $S_N=36.7$, against $99.0$ in the infinite chain.

\textbf{Effect on change 1.} Halve $q$ within the finite line. Now $S_N$ rises to $42.6$, a factor of $1.16$, while in the infinite chain the factor was $2.01$. For $q\to0$ the sum gives $S_N\to N$: the divergence at $p_c$ is replaced by the line length.

\subsection{Summary}

\begin{center}
\begin{tabular}{lccc}
Case & $S$ & $\xi/a$ & end to end \\ \hline
start & $99.0$ & $49.5$ & $0.364$ \\
1: half $q$ & $199$ & $99.5$ & $0.605$ \\
2: half $a$ & $99.0$ & $49.5$ & $0.133$ \\
3: independent pairs & $4999$ & $2499$ & $0.980$ \\
4: shared cause & $859$ & $430$ & $0.890$ \\
5: opens side by side & $195$ & $97.5$ & $0.593$ \\
6: alternating vias & $98.0$ & $49.0$ & $0.360$ \\
7: finite line & $36.7$ & $49.5$ & $0.364$
\end{tabular}
\end{center}

The end-to-end column refers to $N$ vias or site pairs, and to $2N$ vias in case 2.

Cases 1, 3, 4 and 5 share one rule. Let $b$ be the probability that a conducting site is followed by an open one. Then
\begin{equation}
S+1=\frac2b,\qquad b=\frac q2,\quad q^2,\quad q_2,\quad \frac{q(1-w)}{p}
\end{equation}
in that order. In these four cases $S$ rises when $b$ falls.

\subsection{Exercise}

A line of $N=50$ sites is required to conduct with probability at least $Y=0.9$. Which $q$ is allowed for single vias, and which for independent pairs?

\textbf{Solution.} Single vias need $(1-q)^N\ge Y$, pairs need $(1-q^2)^N\ge Y$:
\begin{equation}
q\le1-Y^{1/N}\quad\text{(single)},\qquad q\le\sqrt{1-Y^{1/N}}\quad\text{(pairs)}.
\end{equation}
The limits are $0.210$ and $4.59$ per cent. The starting value of $2.00$ per cent fails the first and meets the second.